# Repulsion between an electrically and a magnetically polarizable atom: test program

```python
"""
Interaction of an electrically polarizable atom A with a magnetically
polarizable atom B, both in their ground states, at distance R:

  U(R) = (hbar c / pi R^4) Int_0^inf du u^2 alpha(icu) beta(icu)
                                      * (1 + u R)^2 exp(-2 u R)

alpha, beta : electric and magnetic polarizabilities (volumes, Gaussian form)
one transition per atom: alpha = alpha0/(1+u^2/kA^2), beta = beta0/(1+u^2/kB^2)
kA, kB      : transition frequencies divided by c
Far zone : U -> 7 hbar c alpha0 beta0 / (4 pi R^7)
Near zone: U -> hbar c alpha0 beta0 kA^2 kB^2 / (2 (kA+kB) R^4)
A constant (diamagnetic) beta is described by kB = infinity.
Tests use hbar = c = 1; the example uses Rydberg atomic units.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

pi = np.pi


def potential(R, alpha0, kA, beta0, kB, hbar_c=1.0):
    """Derived potential; trapezoidal rule in ln(u)."""
    low = np.log(min(kA, kB, 1 / R)) - 14
    high = np.log(60 / R)
    t = np.linspace(low, high, 4001)
    u = np.exp(t)
    response = alpha0 * beta0 / ((1 + (u / kA)**2) * (1 + (u / kB)**2))
    f = u**3 * response * (1 + u * R)**2 * np.exp(-2 * u * R)
    integral = (t[1] - t[0]) * (f.sum() - 0.5 * (f[0] + f[-1]))
    return hbar_c * integral / (pi * R**4)


# ---- Test: fourth-order energy formula against exact diagonalization ----
# Two two-level atoms and four modes of a one-dimensional field.
wave_numbers = np.array([0.9, -0.9, 1.7, -1.7])
mode_freq = np.abs(wave_numbers)
amp = 0.5 * np.sqrt(mode_freq)
position_A = 0.7
level_A, level_B = 1.0, 1.3
occupations = [n for n in itertools.product(range(5), repeat=4)
               if sum(n) <= 4]
index = {n: i for i, n in enumerate(occupations)}
n_fock = len(occupations)
lowering = []
for mode in range(4):
    a = np.zeros((n_fock, n_fock))
    for n in occupations:
        if n[mode] > 0:
            m = list(n)
            m[mode] -= 1
            a[index[tuple(m)], index[n]] = np.sqrt(n[mode])
    lowering.append(a)


def field_operator(coeffs):
    part = sum(c * a for c, a in zip(coeffs, lowering))
    return part + part.conj().T


def lowest_energy(lam, mu, field_A, field_B):
    one, sx = np.eye(2), np.array([[0.0, 1.0], [1.0, 0.0]])
    up = np.diag([0.0, 1.0])
    atoms = level_A * np.kron(up, one) + level_B * np.kron(one, up)
    photons = np.diag([np.dot(n, mode_freq) for n in occupations])
    H = np.kron(atoms, np.eye(n_fock)) + np.kron(np.eye(4), photons)
    H = H - lam * np.kron(np.kron(sx, one), field_A)
    H = H - mu * np.kron(np.kron(one, sx), field_B)
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]


def diagonalized_coefficient(cA, cB):
    """Coefficient of lam^2 mu^2 in the exact ground-state energy."""
    fA, fB = field_operator(cA), field_operator(cB)
    values = []
    for e in (0.04, 0.02):
        w = (lowest_energy(e, e, fA, fB) - lowest_energy(e, 0, fA, fB)
             - lowest_energy(0, e, fA, fB) + lowest_energy(0, 0, fA, fB))
        values.append(w / e**4)
    return (4 * values[1] - values[0]) / 3


def formula_coefficient(cA, cB):
    def transform(xi):
        return np.sum(cA * cB.conj() / (mode_freq - 1j * xi)
                      + cB * cA.conj() / (mode_freq + 1j * xi))

    def integrand(xi):
        pol_A = 2 * level_A / (level_A**2 + xi**2)
        pol_B = 2 * level_B / (level_B**2 + xi**2)
        return (pol_A * pol_B * transform(xi) * transform(-xi)).real
    return -0.5 * 2 * quad(integrand, 0, np.inf)[0] / (2 * pi)


electric_A = 1j * amp * np.exp(1j * wave_numbers * position_A)
electric_B = 1j * amp
magnetic_B = 1j * amp * np.sign(wave_numbers)
em_exact = diagonalized_coefficient(electric_A, magnetic_B)
em_formula = formula_coefficient(electric_A, magnetic_B)
ee_exact = diagonalized_coefficient(electric_A, electric_B)
ee_formula = formula_coefficient(electric_A, electric_B)
assert abs(em_exact / em_formula - 1) < 1e-3
assert abs(ee_exact / ee_formula - 1) < 1e-3
assert em_exact > 0 > ee_exact

# ---- Vacuum correlators from explicit polarization vectors, R = 1 on z ----
# cos(theta) runs over the upper unit semicircle, which avoids the pole of
# the radial integral Int k^3 exp(-k(s - i R cos)) dk = 6/(s - i R cos)^4.
x_gl, w_gl = np.polynomial.legendre.leggauss(48)
arc = 0.5 * pi * (x_gl + 1)
cosines = np.exp(1j * arc)
arc_weights = -1j * cosines * 0.5 * pi * w_gl
tensor_EE = np.zeros((48, 3, 3), complex)
tensor_EB = np.zeros((48, 3, 3), complex)
for q, ct in enumerate(cosines):
    st = np.sqrt(1 - ct**2)
    for az in 2 * pi * np.arange(6) / 6:
        k_hat = np.array([st * np.cos(az), st * np.sin(az), ct])
        e1 = np.array([ct * np.cos(az), ct * np.sin(az), -st])
        e2 = np.array([-np.sin(az), np.cos(az), 0])
        for e in (e1, e2):
            tensor_EE[q] += np.outer(e, e) * 2 * pi / 6
            tensor_EB[q] += np.outer(e, np.cross(k_hat, e)) * 2 * pi / 6


def mode_correlator(s, tensor):
    """Correlator at imaginary time s > 0 from the sum over modes."""
    radial = arc_weights * 6 / (s - 1j * cosines)**4
    return np.einsum('q,qij->ij', radial, tensor) / (4 * pi**2)


antisymmetric = np.array([[0, 1, 0], [-1, 0, 0], [0, 0, 0]])
for s in (0.1, 0.8, 2.5):
    closed = antisymmetric * 8j * s / (pi * (s**2 + 1)**3)
    assert np.allclose(mode_correlator(s, tensor_EB), closed, atol=1e-10)

# ---- Test: Fourier transform of the electric-magnetic correlator ----
for xi in (0.5, 2.0):
    sine = quad(lambda s: mode_correlator(s, tensor_EB)[0, 1].imag
                * np.sin(xi * s), 0, 40, limit=300)[0]
    assert abs(-2 * sine + xi * (1 + xi) * np.exp(-xi)) < 1e-6

# ---- Test: far-zone coefficients directly in imaginary time ----
x_t, w_t = np.polynomial.legendre.leggauss(160)
t_unit = 0.5 * (x_t + 1)
times = t_unit / (1 - t_unit)
time_weights = 0.5 * w_t / (1 - t_unit)**2
F_EB = np.array([mode_correlator(s, tensor_EB) for s in times])
F_EE = np.array([mode_correlator(s, tensor_EE) for s in times])
far_EB = -np.einsum('t,tij,tij->', time_weights, F_EB, F_EB).real
far_EE = -np.einsum('t,tij,tij->', time_weights, F_EE, F_EE).real
assert abs(4 * pi * far_EB - 7) < 1e-7
assert abs(4 * pi * far_EE + 23) < 1e-7

# ---- Test: full potential at finite distance in imaginary time ----
a, b = 1.3, 0.6


def response_kernel(t):
    t = np.abs(t)
    return (a * b)**2 / (b**2 - a**2) * (np.exp(-a * t) / (2 * a)
                                         - np.exp(-b * t) / (2 * b))


kernel = (response_kernel(times[:, None] - times[None, :])
          - response_kernel(times[:, None] + times[None, :]))
pair = np.einsum('tij,sij->ts', F_EB, F_EB)
U_time = -np.einsum('t,s,ts,ts->', time_weights, time_weights,
                    kernel, pair).real
U_freq = potential(1.0, 1.0, a, 1.0, b)
assert abs(U_time / U_freq - 1) < 1e-5

# ---- Tests: limiting laws, first corrections, diamagnetic case ----
far_ratio = potential(1.0, 1, 200.0, 1, 300.0) / (7 / (4 * pi))
far_expected = 1 - 81 / 14 * (1 / 200**2 + 1 / 300**2)
assert abs(far_ratio - far_expected) < 1e-6
p, q = 6e-4, 4e-4
near_ratio = potential(1.0, 1, p, 1, q) / (p**2 * q**2 / (2 * (p + q)))
assert abs(near_ratio - (1 - 3 / pi * (p + q))) < 1e-5
dia_number = potential(1.0, 1, 1e-4, -1, np.inf) / 1e-8
assert abs(dia_number * 4 * pi / 5 + 1) < 5e-4

# ---- Worked example in Rydberg atomic units ----
c = 2 / const.fine_structure
alpha0, energy_A, energy_B = 5.0, 0.8, 0.1
moment_sq_in_muB = 2.0
muB_sq = 2 / c**2
beta0 = 2 * moment_sq_in_muB * muB_sq / (3 * energy_B)
kA, kB = energy_A / c, energy_B / c
C7 = 7 * c * alpha0 * beta0 / (4 * pi)
C4 = c * alpha0 * beta0 * kA**2 * kB**2 / (2 * (kA + kB))
ry = const.physical_constants['Rydberg constant times hc in J'][0]
bohr = const.physical_constants['Bohr radius'][0]


def U_para(R):
    return potential(R, alpha0, kA, beta0, kB, c)


print("Test values (hbar = c = 1, dimensionless)")
print(f"four-mode model, E-B: diagonalized {em_exact:.6f}")
print(f"four-mode model, E-B: formula      {em_formula:.6f}")
print(f"four-mode model, E-E: diagonalized {ee_exact:.6f}")
print(f"four-mode model, E-E: formula      {ee_formula:.6f}")
print(f"4 pi x far coefficient, E-B: {4*pi*far_EB:.6f}")
print(f"4 pi x far coefficient, E-E: {4*pi*far_EE:.6f}")
print(f"U at R=1, kA={a}, kB={b}: time road {U_time:.7f}")
print(f"U at R=1, kA={a}, kB={b}: formula   {U_freq:.7f}")
print(f"far ratio at kA R=200, kB R=300: {far_ratio:.7f}")
print(f"  with first correction:         {far_expected:.7f}")
print(f"near ratio at (kA+kB)R=0.001: {near_ratio:.7f}")
print(f"  with first correction:      {1-3/pi*(p+q):.7f}")
print(f"diamagnetic near number: {dia_number:.5f}")
print(f"  -5/(4 pi):             {-5/(4*pi):.5f}")
print("Worked example (Rydberg atomic units)")
print(f"speed of light c = {c:.4f} a0 Ry/hbar")
print(f"alpha0 = {alpha0:.1f} a0^3")
print(f"transition energies: A {energy_A} Ry, B {energy_B} Ry")
print(f"squared magnetic moment = {moment_sq_in_muB:.1f} muB^2")
print(f"muB^2 = {muB_sq:.5e} Ry a0^3")
print(f"beta0 = {beta0:.5e} a0^3")
print(f"1/kA = {1/kA:.1f} a0, 1/kB = {1/kB:.1f} a0")
print(f"1/(kA+kB) = {1/(kA+kB):.1f} a0")
print(f"near coefficient C4 = {C4:.5e} Ry a0^4")
print(f"                    = {C4*ry*bohr**4:.5e} J m^4")
print(f"far coefficient C7 = {C7:.5e} Ry a0^7")
print(f"                   = {C7*ry*bohr**7:.5e} J m^7")
print("R (a0) | U (Ry) | U R^4/C4 | U R^7/C7 | exponent")
for R in (1e1, 1e2, 1e3, 1e4, 1e5, 1e6):
    U = U_para(R)
    h = 1e-3
    slope = -np.log(U_para(R * np.exp(h)) / U_para(R * np.exp(-h))) / (2 * h)
    assert U > 0 and slope > 0
    print(f"{R:8.0f} | {U:.4e} | {U*R**4/C4:.4e} | "
          f"{U*R**7/C7:.4e} | {slope:.3f}")

alpha_B = 5.0
print(f"electric polarizability of B for comparison: {alpha_B:.1f} a0^3")
print(f"far zone |U_EB/U_EE| = {7*beta0/(23*alpha_B):.3e}")

r_squared = 3.0
beta_dia = -2 * r_squared / (3 * c**2)


def U_dia(R):
    return potential(R, alpha0, kA, beta_dia, np.inf, c)


def scaled_total(log_R):
    R = np.exp(log_R)
    return (U_para(R) + U_dia(R)) / U_para(R)


crossing = np.exp(brentq(scaled_total, np.log(10.0), np.log(1e6)))
assert scaled_total(np.log(crossing / 2)) < 0
assert scaled_total(np.log(crossing * 2)) > 0
print(f"summed <r^2> of B = {r_squared:.1f} a0^2")
print(f"diamagnetic beta_d = {beta_dia:.5e} a0^3")
print(f"U_dia/U_para at R = 10 a0: {U_dia(10.0)/U_para(10.0):.2f}")
print(f"para + dia changes sign at R = {crossing:.1f} a0")
print("checks complete")
```

It prints:

```
Test values (hbar = c = 1, dimensionless)
four-mode model, E-B: diagonalized 0.109344
four-mode model, E-B: formula      0.109344
four-mode model, E-E: diagonalized -0.365890
four-mode model, E-E: formula      -0.365890
4 pi x far coefficient, E-B: 7.000000
4 pi x far coefficient, E-E: -23.000000
U at R=1, kA=1.3, kB=0.6: time road 0.0421322
U at R=1, kA=1.3, kB=0.6: formula   0.0421322
far ratio at kA R=200, kB R=300: 0.9997911
  with first correction:         0.9997911
near ratio at (kA+kB)R=0.001: 0.9990458
  with first correction:      0.9990451
diamagnetic near number: -0.39784
  -5/(4 pi):             -0.39789
Worked example (Rydberg atomic units)
speed of light c = 274.0720 a0 Ry/hbar
alpha0 = 5.0 a0^3
transition energies: A 0.8 Ry, B 0.1 Ry
squared magnetic moment = 2.0 muB^2
muB^2 = 2.66257e-05 Ry a0^3
beta0 = 3.55009e-04 a0^3
1/kA = 342.6 a0, 1/kB = 2740.7 a0
1/(kA+kB) = 304.5 a0
near coefficient C4 = 8.40209e-11 Ry a0^4
                    = 1.43623e-69 J m^4
far coefficient C7 = 2.70996e-01 Ry a0^7
                   = 6.86438e-91 J m^7
R (a0) | U (Ry) | U R^4/C4 | U R^7/C7 | exponent
      10 | 8.1463e-15 | 9.6956e-01 | 3.0061e-07 | 4.030
     100 | 6.3470e-19 | 7.5541e-01 | 2.3421e-04 | 4.255
    1000 | 1.4411e-23 | 1.7152e-01 | 5.3179e-02 | 5.166
   10000 | 2.0112e-29 | 2.3937e-03 | 7.4217e-01 | 6.557
  100000 | 2.6981e-36 | 3.2112e-06 | 9.9563e-01 | 6.991
 1000000 | 2.7098e-43 | 3.2252e-09 | 9.9996e-01 | 7.000
electric polarizability of B for comparison: 5.0 a0^3
far zone |U_EB/U_EE| = 2.161e-05
summed <r^2> of B = 3.0 a0^2
diamagnetic beta_d = -2.66257e-05 a0^3
U_dia/U_para at R = 10 a0: -146.42
para + dia changes sign at R = 955.1 a0
checks complete
```
